CONFINEMENT-INDUCED RESONANCE IN A WAVEGUIDE: LIMITS AND SCALING

Statement

Two atoms of equal mass m move freely along z and are held transversely by the same harmonic potential of angular frequency ω⊥. The centre of mass then separates. The relative motion has reduced mass μ = m/2 and transverse length a⊥ = √(ħ/(μω⊥)). The interaction has zero range and a constant scattering length a, with the convention ψ → A(1/r − 1/a) as r → 0.

For collisions in the transverse ground state at vanishing longitudinal wavenumber k, the interaction acts as g_1D δ(z), where

g_1D = 2ħω⊥a / (1 − C a/a⊥),  C = −ζ(1/2) = 1.4604.

Equivalently, g_1D = −ħ²/(μ a_1D) with a_1D = −(a⊥²/(2a))(1 − C a/a⊥). The coupling diverges at a = a⊥/C.

Dimensional analysis

The quantities ħ, μ and ω⊥ supply the length a⊥ and the energy ħω⊥. A coupling has the dimension energy × length, so at k = 0

g_1D = ħω⊥a⊥ G(x),  x = a/a⊥ = a√(μω⊥/ħ).

The statement above fixes G(x) = 2x/(1 − Cx), and a_1D = −a⊥/G. A nonzero k adds the second variable q = (ka⊥/2)². The collision energy above the transverse ground state is 2ħω⊥q, and the next coupled transverse level opens at q = 1.

Regimes at k = 0

1. Weak coupling, |x| ≪ 1: G = 2x(1 + Cx + …). This covers small |a|, small ω⊥ or small μ, with the other two fixed:
g_1D = 2ħω⊥a[1 + Ca√(μω⊥/ħ) + …].
The leading term does not contain μ. Stopping after the correction Cx leaves a relative error of (Cx)², measured against the full G.

2. Resonance, x = 1/C + δ: G = −2/(C²δ) − 2/C. The coupling is repulsive below the pole and attractive above it.

3. Saturation, |x| ≫ 1: G = −(2/C)[1 + 1/(Cx) + …]. This covers large |a|, large ω⊥ or large μ:
g_1D = −(2/C)√(ħ³ω⊥/μ)[1 + a⊥/(Ca) + …].
The leading term contains neither the size nor the sign of a.

Crossovers at k = 0

For a < 0 the weak and saturated asymptotes meet at Cx = −1, where G is half of either. For a > 0 the pole lies between them. G is twice its weak asymptote at Cx = 1/2 and twice its saturated value at Cx = 2. The pole sits at the frequency

ω_c = ħ/(μC²a²).

Since x grows as √ω⊥, the three points Cx = 1/2, 1, 2 correspond to ω_c/4, ω_c and 4ω_c. The local exponent in frequency is

d ln|g_1D|/d ln ω⊥ = 1 + Cx/(2(1 − Cx)).

It runs from 1 at weak coupling to 1/2 at saturation, and equals 3/4 at the crossover for a < 0.

Regimes in k

For 0 < q < 1 an incident wave e^{ikz} is reflected with probability R = 1/(1 + k²a_1D(k)²), where

a_1D(k) = −(a⊥²/(2a))[1 − xΛ(q)],
Λ(q) = C − Σ_{n≥1}[(n − q)^(−1/2) − n^(−1/2)].

• k → 0 at fixed G ≠ 0: R = 1 − (ka⊥/G)² + …, and a_1D(k) = a_1D(0) − ζ(3/2)a⊥(ka⊥/4)² + ….
• x → 0 at fixed q: R = (x²/q)[1 + 2xΛ(q) + …].
• q → 1 at fixed G ≠ 0, with ε = 1 − q: R = ε − (4/G)ε^(3/2) + ….

For |G| ≪ 1 the first two regimes meet where R = 1/2, at ka⊥ = |G| to leading order, which is the energy E_× = ħω⊥G²/2. The threshold regime begins near ε = G²/4, the same energy E_× below the opening of the next level. For weak attraction, a_1D(k) vanishes there to leading order, and R = 1.

Numbers for a ⁸⁷Rb model pair

The model pair has m = 86.909 amu and an assumed scattering length a = 5 nm. The results therefore belong to this model.

ω⊥/2π (kHz) | a⊥ (nm) | C a/a⊥ | g_1D/(2ħω⊥a) | exponent in ω⊥
2 | 341 | 0.0214 | 1.02 | 1.01
20 | 108 | 0.0677 | 1.07 | 1.04
200 | 34.1 | 0.214 | 1.27 | 1.14

At 20 kHz, C a/a⊥ is below one tenth, so the pair is far from resonance. The coupling is g_1D = 1.42 × 10⁻³⁷ J m, and a_1D = −1080 nm. Keeping the first correction alone leaves a relative error of 0.46 %. The pole would require ω_c/2π = 4.36 MHz. The reflection crossover lies at E_×/k_B = 4.75 nK, and the next coupled level opens at 2ħω⊥/k_B = 1920 nK.

Proof of the coupling

The contact interaction couples to transverse states of zero angular momentum,

φ_n(ρ) = e^{−ρ²/(2a⊥²)} L_n(ρ²/a⊥²)/(√π a⊥),

with energies (2n + 1)ħω⊥ and φ_n(0)² = 1/(πa⊥²) for every n. Write ψ = Σ φ_n(ρ)u_n(z). The singularity A/r is produced by a source 4πAδ(r), since −∇²(1/r) = 4πδ(r). For n ≥ 1 this gives

−u_n″ + κ_n²u_n = 4πAφ_n(0)δ(z),  κ_n = (2/a⊥)√(n − q),

so u_n = 2πAφ_n(0)e^{−κ_n|z|}/κ_n. The open channel is

u_0 = α cos kz − (2πAφ_0(0)/k) sin k|z|.

On the axis the closed channels add up to 2(A/a⊥²)Σ e^{−κ_n|z|}/κ_n. First take q = 0 and y = 2|z|/a⊥. The sum becomes (a⊥/2)Σ f(n), with f(t) = e^{−y√t}/√t and ∫₀^∞ f dt = 2/y. For n ≥ 2 the difference between f(n) and the integral of f over [n − 1, n] is at most (n − 1)^(−3/2) in size for every y > 0, because |f′(t)| ≤ t^(−3/2). The limit y → 0 may therefore be taken term by term:

Σ f(n) − 2/y → lim_{N→∞}(Σ_{n≤N} n^(−1/2) − 2√N) = ζ(1/2) = −C.

For q > 0, the derivative of e^{−κ|z|}/κ with respect to κ² is at most 1/(2κ³) in size. The change of the sum thus also converges uniformly in z, and −C becomes −Λ(q). The closed part is A/|z| − AΛ(q)/a⊥ + o(1).

Matching the constant term to −A/a gives

αφ_0(0) = −(A/a)[1 − xΛ(q)].

Define a_1D(k) by u_0 ∝ cos kz − sin(k|z|)/(k a_1D). Then a_1D = (a⊥²/2)αφ_0(0)/A, which is the stated a_1D(k). At k → 0, Λ(0) = C. A potential g_1D δ(z) imposes (ħ²/m)[u′(0⁺) − u′(0⁻)] = g_1D u(0). The left side is −ħ²u(0)/(μa_1D), which gives g_1D = −ħ²/(μa_1D).

Proof of the limits in k

With the scattered wave f_e e^{ik|z|}, the even part has slope ratio ikf_e/(1 + f_e) = −1/a_1D at z = 0⁺. Hence f_e = −1/(1 + ika_1D), and R = |f_e|².

For small q, (n − q)^(−1/2) − n^(−1/2) = q/(2n^(3/2)) + …, so Λ = C − ζ(3/2)q/2 + …. This gives the k² term of a_1D(k).

For small x, R = x²/[x² + q(1 − xΛ)²], and expansion in x gives the second regime.

For q → 1 the n = 1 term is ε^(−1/2) − 1, and the remaining terms telescope to 1 + O(ε). Thus Λ = C − ε^(−1/2) + O(ε). With 1/x − C = 2/G,

ka_1D(k) = −√q[2/G + ε^(−1/2) + O(ε)].

Inserting this in R gives ε − (4/G)ε^(3/2). For small G < 0 the bracket vanishes at ε = G²/4 to leading order, which gives R = 1.